**Numerical test of the contrast-curve slope at clearing**

The program tests \(|dT/d\ln E|=(1-e^{-nA})/A\), where \(T\) is the remaining thickness fraction, \(E\) the dose entering the film, \(n\) the rate exponent, and \(A\) the Napierian absorption coefficient times thickness. It integrates local dose and front position numerically, finds the clearing dose by root search, and differentiates the depth from below. It asserts agreement with the formula for seven pairs \((n,A)\), including a thin and an opaque film; the largest relative difference is 2.1e-07. It also asserts the clearing dose, the shape of the curve, a chord slope, and the independence of the slope from development time. For \(n=5\) and \(A=0.2\), the output shows a slope of 3.16 per factor \(e\), or 7.28 per decade. The harmonic-mean form of the slope is asserted for surface inhibition and for standing waves without diffusion. Of the neglected effects computed, with the rough strengths assumed, substrate reflection changes the slope most. After acid diffusion the change is +22 % with a bright fringe at the bottom and −10 % with a dark one. These two phases are not the limits: intermediate phases, which the program does not run, can give larger changes in either direction.

## Program and output

```python
"""
Result under test: contrast-curve slope of a positive resist at clearing,
    |dT / d ln E| = (1 - exp(-n*A)) / A,   approached from below clearing.
T: remaining thickness / initial thickness; E: dose entering the film;
n: exponent in rate ~ (local dose)^n; A: absorption coefficient * thickness.
Development time is fixed. Lengths in nm, doses in mJ/cm2, times in s.
The independent side integrates absorption and front motion numerically.
"""
import numpy as np
from scipy.fft import dct, idct
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

# Round model parameters, rough regime of a positive 248 nm resist
THICKNESS = 400.0
ALPHA = 0.5e-3
EXPONENT = 5.0
DEV_TIME = 60.0
RATE_REF = 10.0
DOSE_REF = 20.0


def power_rate(n):
    return lambda z, dose: RATE_REF * (dose / DOSE_REF) ** n


def linear_absorption(alpha):
    return lambda dose: alpha * dose


def front_depth(log_dose, rate, loss, time):
    """Depth of the front; state = (depth, local dose at that depth)."""
    def motion(t, state):
        speed = rate(state[0], state[1])
        return [speed, -speed * loss(state[1])]
    run = solve_ivp(motion, (0.0, time), [0.0, np.exp(log_dose)],
                    method="DOP853", rtol=1e-11, atol=1e-10)
    assert run.success
    return run.y[0, -1]


def log_dose_for_depth(depth, rate, loss, time=DEV_TIME):
    return brentq(lambda x: front_depth(x, rate, loss, time) - depth,
                  np.log(5.0), np.log(80.0), xtol=1e-12)


def slope_from_below(log_dose, rate, loss, time=DEV_TIME):
    """Second-order one-sided derivative of depth/thickness."""
    h = 1e-4
    z0, z1, z2 = [front_depth(log_dose - k * h, rate, loss, time)
                  for k in range(3)]
    return (3 * z0 - 4 * z1 + z2) / (2 * h * THICKNESS)


def simulated_clearing(rate, loss, time=DEV_TIME):
    x = log_dose_for_depth(THICKNESS, rate, loss, time)
    return np.exp(x), slope_from_below(x, rate, loss, time)


def slope_formula(n, a):
    return -np.expm1(-n * a) / a


# Slope formula against simulation, including both limiting regimes
worst = 0.0
for n, a in [(1, 0.5), (2, 1.0), (3, 1.5), (5, 0.2), (8, 0.05),
             (8, 0.001), (5, 1.5)]:
    _, s = simulated_clearing(power_rate(n), linear_absorption(a / THICKNESS))
    worst = max(worst, abs(s / slope_formula(n, a) - 1))
    assert s < min(n, 1 / a)
    if n * a < 0.01:
        thin_n, thin_a, thin_slope = n, a, s
        assert abs(s / n - 1) < 0.01
    if n * a > 7:
        thick_n, thick_a, thick_slope = n, a, s
        assert abs(s * a - 1) < 0.01
assert worst < 1e-4

# Worked example
A = ALPHA * THICKNESS
base_rate = power_rate(EXPONENT)
base_loss = linear_absorption(ALPHA)
E0, slope = simulated_clearing(base_rate, base_loss)
gamma = slope_formula(EXPONENT, A)
growth = np.expm1(EXPONENT * A)
E0_formula = DOSE_REF * (growth / (EXPONENT * ALPHA * RATE_REF
                                   * DEV_TIME)) ** (1 / EXPONENT)
assert abs(E0 / E0_formula - 1) < 1e-7
assert abs(slope / gamma - 1) < 1e-4

# Development time moves the clearing dose but not the slope
E0_long, slope_long = simulated_clearing(base_rate, base_loss, 2 * DEV_TIME)
assert abs(slope_long / slope - 1) < 1e-4
assert abs(E0_long / E0 - 2 ** (-1 / EXPONENT)) < 1e-6

# Whole curve and its local slope
curve = []
for fraction in [0.5, 0.6, 0.7, 0.8, 0.9, 1.0]:
    x = np.log(fraction * E0)
    remaining = 1 - front_depth(x, base_rate, base_loss, DEV_TIME) / THICKNESS
    local = slope_from_below(x, base_rate, base_loss)
    closed = 1 - np.log1p(growth * fraction ** EXPONENT) / (EXPONENT * A)
    assert abs(remaining - closed) < 1e-7
    assert abs(local - slope_formula(EXPONENT * (1 - remaining), A)) < 1e-4
    curve.append((fraction, abs(remaining), local))
assert np.all(np.diff([row[2] for row in curve]) > 0)

# Chord between 80 % and 20 % remaining thickness
x80 = log_dose_for_depth(0.2 * THICKNESS, base_rate, base_loss)
x20 = log_dose_for_depth(0.8 * THICKNESS, base_rate, base_loss)
chord = 0.6 / (x20 - x80)
chord_formula = 0.6 * EXPONENT / np.log(np.expm1(0.8 * EXPONENT * A)
                                        / np.expm1(0.2 * EXPONENT * A))
assert abs(chord / chord_formula - 1) < 1e-6 and chord < slope
E_tangent = E0 * np.exp(-1 / slope)
T_tangent = 1 - front_depth(np.log(E_tangent), base_rate, base_loss,
                            DEV_TIME) / THICKNESS

# Neglected effects, with rough assumed strengths
DARK_RATE = 0.05
MAX_RATE = 100.0
SURFACE_FACTOR, INHIBITION_DEPTH = 0.2, 15.0
BLEACHED_SHARE, BLEACH_CONSTANT = 0.1, 0.05
WAVELENGTH, REFRACTIVE_INDEX = 248.0, 1.75
REFLECTIVITY, DIFFUSION_LENGTH = 0.005, 20.0


def inhibition(z):
    return 1 - (1 - SURFACE_FACTOR) * np.exp(-z / INHIBITION_DEPTH)


def bleaching_loss(dose):
    """Depth loss of accumulated dose for first-order bleaching."""
    return (ALPHA * (1 - BLEACHED_SHARE) * dose - ALPHA * BLEACHED_SHARE
            * np.expm1(-BLEACH_CONSTANT * dose) / BLEACH_CONSTANT)


def standing_wave(z, sign):
    """Total / downward intensity; sign = cosine of reflection phase."""
    up = np.sqrt(REFLECTIVITY) * np.exp(-ALPHA * (THICKNESS - z))
    phase = 4 * np.pi * REFRACTIVE_INDEX * (THICKNESS - z) / WAVELENGTH
    return 1 + up ** 2 + 2 * sign * up * np.cos(phase)


_, s_dark = simulated_clearing(
    lambda z, d: base_rate(z, d) + DARK_RATE, base_loss)
_, s_max = simulated_clearing(
    lambda z, d: 1 / (1 / base_rate(z, d) + 1 / MAX_RATE), base_loss)
_, s_inhib = simulated_clearing(
    lambda z, d: base_rate(z, d) * inhibition(z), base_loss)
_, s_bleach = simulated_clearing(base_rate, bleaching_loss)
assert s_max < slope < s_inhib


def cell_centres(cells):
    return (np.arange(cells) + 0.5) * THICKNESS / cells


def harmonic_slope(profile):
    """n * bottom rate * depth average of inverse rate, on cell centres."""
    bottom = 1.5 * profile[-1] - 0.5 * profile[-2]
    return EXPONENT * bottom * np.mean(1 / profile)


def reflected_slope(sign, diffusion, cells=4000):
    """Acid ~ dose, diffused with no loss through the film boundaries."""
    z = cell_centres(cells)
    acid = np.exp(-ALPHA * z) * standing_wave(z, sign)
    waves = np.pi * np.arange(cells) / THICKNESS
    acid = idct(dct(acid, type=2, norm="ortho")
                * np.exp(-(waves * diffusion) ** 2 / 2),
                type=2, norm="ortho")
    return harmonic_slope(acid ** EXPONENT)


# Harmonic-mean law against front simulation for nonuniform profiles
z_cells = cell_centres(4000)
inhib_profile = np.exp(-EXPONENT * ALPHA * z_cells) * inhibition(z_cells)
assert abs(harmonic_slope(inhib_profile) / s_inhib - 1) < 1e-3
reflected = {}
for sign in (1, -1):
    _, s_wave = simulated_clearing(
        lambda z, d: base_rate(z, d * standing_wave(z, sign)), base_loss)
    assert abs(reflected_slope(sign, 0.0) / s_wave - 1) < 2e-3
    s_baked = reflected_slope(sign, DIFFUSION_LENGTH)
    assert abs(reflected_slope(sign, DIFFUSION_LENGTH, 8000)
               / s_baked - 1) < 1e-3
    assert abs(s_baked - slope) < abs(s_wave - slope)
    reflected[sign] = (s_wave, s_baked)
s_diffusion = harmonic_slope(idct(
    dct(np.exp(-ALPHA * z_cells), type=2, norm="ortho")
    * np.exp(-(np.pi * np.arange(4000) / THICKNESS
               * DIFFUSION_LENGTH) ** 2 / 2),
    type=2, norm="ortho") ** EXPONENT)


def show_effect(label, value):
    print(f"{label}: slope {value:.3f}, change {100*(value/slope-1):+.1f} %")


print(f"thickness: {THICKNESS:.0f} nm")
print(f"absorption coefficient: {ALPHA*1e3:.2f} per um")
print(f"A: {A:.3f} (dimensionless)")
print(f"rate exponent n: {EXPONENT:.0f}; n*A: {EXPONENT*A:.3f}")
print(f"development time: {DEV_TIME:.0f} s")
print(f"reference rate: {RATE_REF:.1f} nm/s at {DOSE_REF:.1f} mJ/cm2")
print(f"clearing dose, simulated: {E0:.3f} mJ/cm2")
print(f"clearing dose, formula: {E0_formula:.3f} mJ/cm2")
top_rate = base_rate(0, E0)
bottom_rate = base_rate(0, E0 * np.exp(-A))
print(f"top rate at clearing dose: {top_rate:.3f} nm/s")
print(f"bottom rate at clearing dose: {bottom_rate:.3f} nm/s")
print(f"harmonic-mean rate: {THICKNESS/DEV_TIME:.3f} nm/s")
print(f"slope magnitude, simulated: {slope:.4f} per e-fold")
print(f"slope magnitude, formula: {gamma:.4f} per e-fold")
print(f"slope magnitude: {gamma*np.log(10):.3f} per decade")
print(f"upper bounds n and 1/A: {EXPONENT:.1f} and {1/A:.1f}")
print(f"doubled time: E0 {E0_long:.3f} mJ/cm2, slope {slope_long:.4f}")
print(f"largest relative formula error in tests: {worst:.1e}")
print(f"thin limit n={thin_n}, A={thin_a}: slope {thin_slope:.4f}")
print(f"opaque limit n={thick_n}, A={thick_a}: slope {thick_slope:.4f}")
print("E/E0, remaining fraction, local slope magnitude per e-fold:")
for fraction, remaining, local in curve:
    print(f"  {fraction:.1f}  {remaining:.4f}  {local:.4f}")
print(f"tangent reaches full thickness at: {E_tangent:.3f} mJ/cm2")
print(f"true remaining fraction at that dose: {T_tangent:.4f}")
print(f"doses for 80 % and 20 % left: {np.exp(x80):.3f}, "
      f"{np.exp(x20):.3f} mJ/cm2")
print(f"chord slope, 80 % to 20 %: {chord:.4f} per e-fold")
print("Neglected effects (rough assumed strengths), slope per e-fold:")
show_effect(f"unexposed rate {DARK_RATE} nm/s", s_dark)
show_effect(f"maximum rate {MAX_RATE:.0f} nm/s", s_max)
show_effect(f"surface factor {SURFACE_FACTOR}, depth "
            f"{INHIBITION_DEPTH:.0f} nm", s_inhib)
show_effect(f"bleachable share {BLEACHED_SHARE}, constant "
            f"{BLEACH_CONSTANT} cm2/mJ", s_bleach)
show_effect(f"acid diffusion alone, {DIFFUSION_LENGTH:.0f} nm", s_diffusion)
print(f"wavelength {WAVELENGTH:.0f} nm, index {REFRACTIVE_INDEX}, "
      f"fringe period {WAVELENGTH/(2*REFRACTIVE_INDEX):.1f} nm")
print(f"substrate intensity reflectivity: {100*REFLECTIVITY:.1f} %")
for sign, name in [(1, "bright"), (-1, "dark")]:
    show_effect(f"{name} fringe at bottom, no diffusion", reflected[sign][0])
    show_effect(f"{name} fringe at bottom, after diffusion",
                reflected[sign][1])
print("done: every assertion held")
```

Running it gives:

```
thickness: 400 nm
absorption coefficient: 0.50 per um
A: 0.200 (dimensionless)
rate exponent n: 5; n*A: 1.000
development time: 60 s
reference rate: 10.0 nm/s at 20.0 mJ/cm2
clearing dose, simulated: 20.551 mJ/cm2
clearing dose, formula: 20.551 mJ/cm2
top rate at clearing dose: 11.455 nm/s
bottom rate at clearing dose: 4.214 nm/s
harmonic-mean rate: 6.667 nm/s
slope magnitude, simulated: 3.1606 per e-fold
slope magnitude, formula: 3.1606 per e-fold
slope magnitude: 7.278 per decade
upper bounds n and 1/A: 5.0 and 5.0
doubled time: E0 17.891 mJ/cm2, slope 3.1606
largest relative formula error in tests: 2.1e-07
thin limit n=8, A=0.001: slope 7.9681
opaque limit n=5, A=1.5: slope 0.6663
E/E0, remaining fraction, local slope magnitude per e-fold:
  0.5  0.9477  0.2548
  0.6  0.8746  0.5893
  0.7  0.7463  1.1204
  0.8  0.5534  1.8011
  0.9  0.2996  2.5182
  1.0  0.0000  3.1606
tangent reaches full thickness at: 14.977 mJ/cm2
true remaining fraction at that dose: 0.6975
doses for 80 % and 20 % left: 13.641, 19.208 mJ/cm2
chord slope, 80 % to 20 %: 1.7532 per e-fold
Neglected effects (rough assumed strengths), slope per e-fold:
unexposed rate 0.05 nm/s: slope 3.147, change -0.4 %
maximum rate 100 nm/s: slope 3.024, change -4.3 %
surface factor 0.2, depth 15 nm: slope 3.274, change +3.6 %
bleachable share 0.1, constant 0.05 cm2/mJ: slope 3.216, change +1.7 %
acid diffusion alone, 20 nm: slope 3.285, change +3.9 %
wavelength 248 nm, index 1.75, fringe period 70.9 nm
substrate intensity reflectivity: 0.5 %
bright fringe at bottom, no diffusion: slope 6.999, change +121.4 %
bright fringe at bottom, after diffusion: slope 3.858, change +22.1 %
dark fringe at bottom, no diffusion: slope 1.677, change -46.9 %
dark fringe at bottom, after diffusion: slope 2.842, change -10.1 %
done: every assertion held
```
